# Lieb's Bound on the Number of Electrons an Atom Can Bind: verification in Python

```python
# Lieb's bound N < 2Z+1 (Hartree atomic units, fixed nucleus of charge Z).
# For an eigenfunction psi of H_N with E <= E_{N-1} and multiplier g(r)=r/(1+r/R) (g=r if R=inf):
#   Z<g/r_N> = A + K + W,  A=<g psi,(H_{N-1}-E)psi> >= (E_{N-1}-E)<g>,
#   K=Re<g psi,-Lap_N psi/2> = 1/2 int (g/r^2)|grad(r psi)|^2 - 1/4 int g''|psi|^2 >= 0,
#   W=sum_j<g(r_N)/r_jN>; for g=r W=(N-1)/2*w, w=<(r1+r2)/r12> > 1.
# Tested on model functions, on H-, He (perimetric Laguerre basis) and on F- (Hartree-Fock).
import numpy as np, sympy as sp
from scipy.special import roots_laguerre, eval_genlaguerre
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import dblquad
from scipy.constants import physical_constants
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
print(f"1 hartree = {EV:.6f} eV")

def gfun(r, R):
    if np.isinf(R):
        return r, 0.0 * r
    return r / (1 + r / R), -(2 / R) / (1 + r / R) ** 3

# ---- kinetic identity on a complex, off-centre, unnormalized function
x, y, z = sp.symbols('x y z', real=True)
ps = (1 + (0.3 + 0.8 * sp.I) * x + y * z) * sp.exp(-(x - 0.5)**2 - (y + 0.3)**2 - (z - 0.4)**2)
fun = sp.lambdify((x, y, z), [ps] + [sp.diff(ps, s) for s in (x, y, z)]
                  + [sum(sp.diff(ps, s, 2) for s in (x, y, z))], 'numpy')
tr, wr = np.polynomial.legendre.leggauss(60)
ct, wc = np.polynomial.legendre.leggauss(40)
rr, cc, ph = np.meshgrid(3.5 * (tr + 1), ct, 2 * np.pi * np.arange(40) / 40, indexing='ij')
wt = (3.5 * wr)[:, None, None] * wc[None, :, None] * (2 * np.pi / 40) * rr**2
unit = [np.sqrt(1 - cc**2) * np.cos(ph), np.sqrt(1 - cc**2) * np.sin(ph), cc]
val = fun(*[rr * e for e in unit])
nrm = np.sum(wt * abs(val[0])**2)
for R in (2.0, np.inf):
    g, g2 = gfun(rr, R)
    kd = np.sum(wt * g * np.real(np.conj(val[0]) * (-0.5) * val[4])) / nrm
    gr = sum(abs(unit[i] * val[0] + rr * val[1 + i])**2 for i in range(3))
    kf = np.sum(wt * (0.5 * g / rr**2 * gr - 0.25 * g2 * abs(val[0])**2)) / nrm
    assert abs(kd - kf) < 1e-9 and kd > 0
    print(f"model function, R={R} bohr: K Laplacian {kd:.9f}, identity {kf:.9f} hartree*bohr")

# ---- multiplier r^p: positivity is lost for p > 1
rs = sp.symbols('r', positive=True)
sig = 3
rt = np.exp(np.linspace(-30, 30, 6001))
ratio = {}
for p in (sp.Integer(1), sp.Rational(6, 5)):
    u = rs**((1 - p) / 2) * sp.exp(-sp.log(rs)**2 / (2 * sig**2))
    uf, u2 = sp.lambdify(rs, u), sp.lambdify(rs, sp.diff(u, rs, 2))
    pf = float(p)
    ratio[pf] = np.sum(-0.5 * rt**(pf + 1) * uf(rt) * u2(rt)) / np.sum(rt**(pf - 1) * uf(rt)**2)
    form = 0.5 * ((pf - 1)**2 / 4 - pf * (pf - 1) / 2 + 1 / (2 * sig**2))
    assert abs(ratio[pf] - form) < 1e-9
    print(f"g=r^{pf}, sigma={sig}: K ratio quadrature {ratio[pf]:.6f}, formula {form:.6f} (pure number)")
assert ratio[1.0] > 0 > ratio[1.2]

# ---- triangle ratio on random pairs
rng = np.random.default_rng(1)
a, b = rng.normal(size=(2, 200000, 3))
tri = (np.linalg.norm(a, axis=1) + np.linalg.norm(b, axis=1)) / np.linalg.norm(a - b, axis=1)
assert 1 < tri.min() < 1.001
print(f"min (r1+r2)/r12 over {len(tri)} random pairs = {tri.min():.7f}")

# ---- two-electron singlet S states: exp(-k(r1+r2)) times Laguerre polynomials in
# u=k(r2+r12-r1), v=k(r1+r12-r2), w=2k(r1+r2-r12); tables include sqrt of quadrature weights
def tables(M, nq):
    t, w = roots_laguerre(nq)
    L0 = np.array([eval_genlaguerre(l, 0, t) for l in range(M + 1)])
    L1 = np.array([-eval_genlaguerre(l - 1, 1, t) if l > 0 else 0 * t for l in range(M + 1)])
    L2 = np.array([eval_genlaguerre(l - 2, 2, t) if l > 1 else 0 * t for l in range(M + 1)])
    s = np.sqrt(w)
    return t, [s * L0, s * (L1 - L0 / 2), s * (L2 - L1 + L0 / 4)]

def geometry(t, k):
    U, V, W = np.meshgrid(t, t, t, indexing='ij')
    r1, r2, rc = (V + W / 2) / (2 * k), (U + W / 2) / (2 * k), (U + V) / (2 * k)
    c1 = (r1**2 + rc**2 - r2**2) / (2 * r1 * rc)
    c2 = (r2**2 + rc**2 - r1**2) / (2 * r2 * rc)
    return r1, r2, rc, c1, c2

cache = {}
def matrices(M):
    if M in cache:
        return cache[M]
    idx = np.array([(l, m, n) for l in range(M + 1) for m in range(l, M + 1)
                    for n in range(M + 1) if l + m + n <= M])
    t, F = tables(M, M + 3)
    l, m, n = idx.T
    def basis(i, j, q):
        s = F[i][l][:, :, None] * F[j][m][:, None, :] + F[i][m][:, :, None] * F[j][l][:, None, :]
        return (s[:, :, :, None] * F[q][n][:, None, None, :]).reshape(len(idx), -1)
    B, Bu, Bv, Bw = basis(0, 0, 0), basis(1, 0, 0), basis(0, 1, 0), basis(0, 0, 1)
    r1, r2, rc, c1, c2 = [q.ravel() for q in geometry(t, 1.0)]
    vol = r1 * r2 * rc
    D1, D2, Dc = -Bu + Bv + 2 * Bw, Bu - Bv + 2 * Bw, Bu + Bv - 2 * Bw
    X = (D1 * (vol * c1) + D2 * (vol * c2)) @ Dc.T
    T = 0.5 * ((D1 * vol) @ D1.T + (D2 * vol) @ D2.T + 2 * (Dc * vol) @ Dc.T + X + X.T)
    s, Q = eigh((B * vol) @ B.T)
    O = Q / np.sqrt(s)
    Vn = (B * (vol * (1 / r1 + 1 / r2))) @ B.T
    Ve = (B * (vol / rc)) @ B.T
    cache[M] = (idx, O, O.T @ T @ O, O.T @ Vn @ O, O.T @ Ve @ O)
    return cache[M]

def solve(M, Z, k):
    idx, O, T, Vn, Ve = matrices(M)
    e, v = eigh(k * k * T + k * (Ve - Z * Vn), subset_by_index=[0, 0])
    C = np.zeros((M + 1,) * 3)
    for (l, m, n), c in zip(idx, O @ v[:, 0]):
        C[l, m, n] += c
        C[m, l, n] += c
    return e[0], C

def terms(C, Z, k, E, Rs):
    t, F = tables(C.shape[0] - 1, 40)
    d = lambda o: np.einsum('lmn,li,mj,nk->ijk', C, F[o[0]], F[o[1]], F[o[2]], optimize=True)
    I3 = np.eye(3, dtype=int)
    psi = d((0, 0, 0))
    G = [d(I3[i]) for i in range(3)]
    H = [[d(I3[i] + I3[j]) for j in range(3)] for i in range(3)]
    p1, p2, pc = k * np.array([-1, 1, 2.]), k * np.array([1, -1, 2.]), k * np.array([1, 1, -2.])
    one = lambda p: sum(p[i] * G[i] for i in range(3))
    two = lambda p, q: sum(p[i] * q[j] * H[i][j] for i in range(3) for j in range(3))
    r1, r2, rc, c1, c2 = geometry(t, k)
    d1, d2, dc = one(p1), one(p2), one(pc)
    common = two(pc, pc) + 2 * dc / rc
    lap1 = two(p1, p1) + 2 * d1 / r1 + common + 2 * c1 * two(p1, pc)
    lap2 = two(p2, p2) + 2 * d2 / r2 + common + 2 * c2 * two(p2, pc)
    vol = r1 * r2 * rc
    vol = vol / np.sum(vol * psi**2)
    Elap = np.sum(vol * psi * (-0.5 * (lap1 + lap2) + (1 / rc - Z / r1 - Z / r2) * psi))
    assert abs(Elap - E) < 1e-8
    rad = psi + r2 * d2
    grad2 = rad**2 + (r2 * dc)**2 + 2 * c2 * rad * r2 * dc
    out = []
    for R in Rs:
        g, g2 = gfun(r2, R)
        o = dict(g=np.sum(vol * g * psi**2),
                 A=np.sum(vol * g * psi * (-0.5 * lap1 - (Z / r1 + E) * psi)),
                 K=np.sum(vol * g * psi * (-0.5) * lap2),
                 Kf=np.sum(vol * (0.5 * g / r2**2 * grad2 - 0.25 * g2 * psi**2)),
                 W=np.sum(vol * g / rc * psi**2),
                 w=np.sum(vol * (g + gfun(r1, R)[0]) / rc * psi**2),
                 lhs=Z * np.sum(vol * g / r2 * psi**2))
        o['res'] = o['A'] + o['K'] + o['W'] - o['lhs']
        assert abs(o['K'] - o['Kf']) < 1e-7 and o['K'] > 0
        assert abs(o['W'] - o['w'] / 2) < 1e-7
        out.append(o)
    return out

print("A, K, W, residual in hartree*bohr; w is a pure number")
# non-eigenfunction exp(-(r1+r2)) at Z=1: residual = -(1/4) dE/dk; Newton form of w
E0, C0 = solve(0, 1.0, 1.0)
o = terms(C0, 1.0, 1.0, E0, [np.inf])[0]
dEdk = (solve(0, 1.0, 1.001)[0] - solve(0, 1.0, 0.999)[0]) / 0.002
assert abs(o['res'] + dEdk / 4) < 1e-8 and abs(o['res'] + 5 / 32) < 1e-10
mm = 2 * dblquad(lambda s, t: 16 * s**3 * t * np.exp(-2 * s - 2 * t), 0, 30, 0, lambda t: t)[0]
assert abs(o['w'] - 1 - mm) < 1e-7
print(f"trial k=Z=1: E={E0:.6f} hartree, A={o['A']:.6f} K={o['K']:.6f} W={o['W']:.6f}")
print(f"trial k=Z=1: residual={o['res']:.6f}, -dE/dk/4={-dEdk/4:.6f}, w={o['w']:.6f}, 1+<min/max>={1+mm:.6f}")

print(f"basis sizes: degree 10 -> {len(matrices(10)[0])}, degree 14 -> {len(matrices(14)[0])}")
for name, Z, k in (("H-", 1.0, 0.7), ("He", 2.0, 1.7)):
    E10 = solve(10, Z, k)[0]
    E, C = solve(14, Z, k)
    assert 0 < E10 - E < 2e-5
    gap = -Z * Z / 2 - E
    assert gap > 0
    Rs = [1.0, 10.0, 100.0, np.inf]
    res = terms(C, Z, k, E, Rs)
    for o in res:
        assert abs(o['res']) < 1e-4
        assert o['A'] > gap * o['g']
        assert o['W'] < o['lhs'] <= Z + 1e-10
    assert all(res[i]['W'] < res[i + 1]['W'] for i in range(3))
    o = res[-1]
    assert o['w'] > 1 and 0.5 < o['W'] < Z
    print(f"{name}: Z={Z:.0f}, k={k} 1/bohr, E(10)={E10:.8f}, E(14)={E:.8f}, E_1={-Z*Z/2:.4f} hartree")
    print(f"{name}: E_1-E={gap:.7f} hartree = {gap*EV:.5f} eV, <r>={o['g']:.5f} bohr")
    print(f"{name}: A={o['A']:.6f} >= (E_1-E)<r>={gap*o['g']:.6f}")
    print(f"{name}: K Laplacian={o['K']:.6f}, K identity={o['Kf']:.6f}")
    print(f"{name}: W={o['W']:.6f}, w={o['w']:.6f}, A+K+W={o['A']+o['K']+o['W']:.6f}, residual={o['res']:.1e}")
    if name == "H-":
        for R, q in zip(Rs[:3], res):
            print(f"H- R={R:.0f} bohr: Z<g/r>={q['lhs']:.6f} A={q['A']:.6f} K={q['K']:.6f} "
                  f"W={q['W']:.6f} residual={q['res']:.1e}")

# ---- variational upper estimate of the two-electron critical charge
Zc = {}
for M in (10, 14):
    k = minimize_scalar(lambda q: solve(M, 0.912, q)[0], bounds=(0.3, 0.9), method='bounded',
                        options={'xatol': 2e-3}).x
    Zc[M] = brentq(lambda Z: solve(M, Z, k)[0] + Z * Z / 2, 0.8, 1.0, xtol=1e-8)
    E, C = solve(M, Zc[M], k)
    o = terms(C, Zc[M], k, E, [np.inf])[0]
    assert Zc[M] > o['W'] > 0.5 and o['A'] > 0
    print(f"critical, degree {M}: k={k:.3f} 1/bohr, Zc={Zc[M]:.5f}, <r>={o['g']:.3f} bohr")
    print(f"critical, degree {M}: A={o['A']:.4f} K={o['K']:.4f} W={o['W']:.4f} w={o['w']:.4f}")
assert abs(Zc[10] - Zc[14]) < 3e-3
print(f"bound on Z for N=2: (N-1)/2 = {(2-1)/2:.1f}")

# ---- F- in restricted Hartree-Fock; closed-shell sums are spherical, so one ray suffices
bas = [[0, [0.03 * 2.0**i, 1.0]] for i in range(24)] + [[1, [0.02 * 2.0**i, 1.0]] for i in range(16)]
mol = gto.M(atom='F 0 0 0', charge=-1, basis={'F': bas}, verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-10
mf.max_cycle = 100
mf.kernel()
assert mf.converged
N, Z = mol.nelectron, float(mol.atom_charge(0))
occ = mf.mo_occ > 0
Cm, eps, D = mf.mo_coeff[:, occ], mf.mo_energy[occ], mf.make_rdm1()
assert np.all(eps < 0)
t = np.linspace(np.log(1e-6), np.log(45.0), 400)
r = np.exp(t)
wq = 4 * np.pi * r**3 * (t[1] - t[0])
nv = np.array([1., 2., 3.]) / np.sqrt(14.)
pts = np.ascontiguousarray(r[:, None] * nv)
ao = mol.eval_gto('GTOval_sph_deriv2', pts)
mo = ao @ Cm
rho = 2 * np.sum(mo[0]**2, axis=1)
Gm = ao[0] @ D
pair = np.empty_like(r)
for i, pt in enumerate(pts):
    with mol.with_rinv_origin(pt):
        V = mol.intor('int1e_rinv')
    pair[i] = rho[i] * np.sum(V * D) - 0.5 * Gm[i] @ V @ Gm[i]
S = mol.intor('int1e_ovlp')
Ng = wq @ rho
pnorm = Ng**2 - 0.5 * wq @ np.einsum('gi,ij,gj->g', Gm, S, Gm)
assert abs(Ng - N) < 1e-5 and abs(pnorm - N * (N - 1)) < 1e-4
assert abs(0.5 * wq @ pair - 0.5 * np.sum(D * mf.get_veff(mol, D))) < 1e-4
rmean = (wq * r) @ mo[0]**2
A = 2 * np.sum(-eps * rmean) / N
K = -(wq * r) @ np.sum(mo[0] * (mo[4] + mo[7] + mo[9]), axis=1) / N
Kf = (wq / r) @ sum(np.sum((nv[i] * mo[0] + r[:, None] * mo[1 + i])**2, axis=1) for i in range(3)) / N
w = 2 * ((wq * r) @ pair) / pnorm
W = (N - 1) / 2 * w
assert abs(K - Kf) < 1e-5 and K > 0 and w > 1
assert abs(A + K + W - Z) < 1e-3   # limited by basis incompleteness
print(f"F- RHF 24s16p: N={N}, Z={Z:.0f}, E={mf.e_tot:.5f} hartree, pair norm={pnorm:.5f}")
print(f"F-: eps 1s,2s,2p = {eps[0]:.5f}, {eps[1]:.5f}, {eps[-1]:.5f} hartree")
print(f"F-: <r> 1s,2s,2p(shell mean) = {rmean[0]:.5f}, {rmean[1]:.5f}, {rmean[2:].mean():.5f} bohr")
print(f"F-: A={A:.5f}, K Laplacian={K:.5f}, K identity={Kf:.5f}")
print(f"F-: w={w:.5f}, (N-1)/2={(N-1)/2:.1f}, W={W:.5f}, A+K+W={A+K+W:.5f}, residual={A+K+W-Z:.1e}")
for Zi in (1, 2, 9):
    print(f"Z={Zi}: largest integer N below 2Z+1 is {int(np.ceil(2*Zi+1))-1}")
print("verified")
```

Output:

```
1 hartree = 27.211386 eV
model function, R=2.0 bohr: K Laplacian 1.122844388, identity 1.122844388 hartree*bohr
model function, R=inf bohr: K Laplacian 1.710128198, identity 1.710128198 hartree*bohr
g=r^1.0, sigma=3: K ratio quadrature 0.027778, formula 0.027778 (pure number)
g=r^1.2, sigma=3: K ratio quadrature -0.027222, formula -0.027222 (pure number)
min (r1+r2)/r12 over 200000 random pairs = 1.0000009
A, K, W, residual in hartree*bohr; w is a pure number
trial k=Z=1: E=-0.375000 hartree, A=-0.187500 K=0.250000 W=0.781250
trial k=Z=1: residual=-0.156250, -dE/dk/4=-0.156250, w=1.562500, 1+<min/max>=1.562500
basis sizes: degree 10 -> 161, degree 14 -> 372
H-: Z=1, k=0.7 1/bohr, E(10)=-0.52775084, E(14)=-0.52775100, E_1=-0.5000 hartree
H-: E_1-E=0.0277510 hartree = 0.75514 eV, <r>=2.71018 bohr
H-: A=0.197354 >= (E_1-E)<r>=0.075210
H-: K Laplacian=0.139198, K identity=0.139198
H-: W=0.663448, w=1.326895, A+K+W=1.000000, residual=5.6e-08
H- R=1 bohr: Z<g/r>=0.345969 A=0.062852 K=0.092741 W=0.190376 residual=1.6e-08
H- R=10 bohr: Z<g/r>=0.804973 A=0.156114 K=0.139758 W=0.509101 residual=2.9e-08
H- R=100 bohr: Z<g/r>=0.974019 A=0.191780 K=0.139998 W=0.642241 residual=5.0e-08
He: Z=2, k=1.7 1/bohr, E(10)=-2.90372411, E(14)=-2.90372434, E_1=-2.0000 hartree
He: E_1-E=0.9037243 hartree = 24.59159 eV, <r>=0.92947 bohr
He: A=0.890232 >= (E_1-E)<r>=0.839987
He: K Laplacian=0.385302, K identity=0.385302
He: W=0.724466, w=1.448933, A+K+W=2.000000, residual=3.8e-08
critical, degree 10: k=0.414 1/bohr, Zc=0.91106, <r>=4.052 bohr
critical, degree 10: A=0.1600 K=0.1146 W=0.6365 w=1.2729
critical, degree 14: k=0.409 1/bohr, Zc=0.91103, <r>=4.121 bohr
critical, degree 14: A=0.1608 K=0.1144 W=0.6359 w=1.2717
bound on Z for N=2: (N-1)/2 = 0.5
F- RHF 24s16p: N=10, Z=9, E=-99.45943 hartree, pair norm=90.00000
F-: eps 1s,2s,2p = -25.82962, -1.07459, -0.18099 hartree
F-: <r> 1s,2s,2p(shell mean) = 0.17576, 1.03555, 1.25560 bohr
F-: A=1.26687, K Laplacian=1.52944, K identity=1.52944
F-: w=1.37860, (N-1)/2=4.5, W=6.20369, A+K+W=9.00000, residual=4.6e-07
Z=1: largest integer N below 2Z+1 is 2
Z=2: largest integer N below 2Z+1 is 4
Z=9: largest integer N below 2Z+1 is 18
verified
```
